# Why shallow and deep boron in SiC are two different centres: a numerical check

```python
"""
Result under test: the shallow and deep boron levels of SiC belong to two centres.
 (a) Boron on a Si site or on a C site leaves exactly one hole in the valence
     orbitals, so each site is a single acceptor; the model puts the C-site state
     higher, but does not bind a hole at undistorted Si-site boron.
 (b) Where both levels empty fully and at well-separated times, one centre with
     two successive hole levels emits
        shallow charge = N*P2,  deep charge = N*(P1+P2),
     so shallow <= deep; two separate centres are free of this bound.
 (c) The ratio of C-site to Si-site boron is exp(-(dE + mu_C - mu_Si)/kT).
Symbols: P1, P2 = probabilities of one and two holes on a centre; N = density of
centres; x = p/Nv = free-hole density over effective density of states;
E_SH, E_DP = shallow and deep levels above the valence edge (eV);
mu = chemical potential of the host element; dE = site energy difference.
Densities are in cm^-3 unless a name says otherwise.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh, expm
from scipy.optimize import brentq
from scipy.special import gammaln
from pyscf import gto, scf

Q, HBAR, ME = const.e, const.hbar, const.m_e
KB_EV = const.k / const.e
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
EPS_R = 9.7                      # rough static dielectric constant of SiC


# ---------- atomic s and p levels from unrestricted Hartree-Fock ----------
def atomic_levels(symbol, spin, s_index):
    mol = gto.M(atom=symbol, basis="def2-tzvp", spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    up, down = mf.mo_energy
    s_level = 0.5 * (up[s_index] + down[s_index])
    p_level = up[mol.nelec[0] - 1]
    return s_level * HARTREE_EV, p_level * HARTREE_EV


LEVELS = {"B": atomic_levels("B", 1, 1),
          "C": atomic_levels("C", 2, 1),
          "Si": atomic_levels("Si", 2, 5)}

# ---------- sp3 tight-binding supercell of cubic SiC ----------
LATTICE_A = 4.36                 # angstrom, rough
BOND_A = LATTICE_A * np.sqrt(3) / 4
HOP = HBAR**2 / (ME * (BOND_A * 1e-10)**2) / Q
V_SS, V_SP, V_PPS, V_PPP = (c * HOP for c in (-1.32, 1.42, 2.22, -0.63))
CORE_A = 1.0                     # angstrom, softening length of the Coulomb tail
COULOMB = Q / (4 * np.pi * const.epsilon_0) * 1e10     # eV angstrom
BONDS = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
FCC = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])


def supercell_levels(n, site=None, p_shift=True, lengths=(1, 1, 1, 1)):
    """Levels of an n*n*n cubic supercell; site = None, 'Si' or 'C' for boron.
    lengths = the four boron bond lengths relative to the host bond."""
    size = 4 * n
    silicon = np.array([4 * np.array(cell) + f
                        for cell in product(range(n), repeat=3) for f in FCC])
    atoms = np.vstack([silicon, (silicon + 1) % size])
    index = {tuple(r): i for i, r in enumerate(atoms)}
    n_si, n_at = len(silicon), len(atoms)
    defect = {None: -1, "Si": 0, "C": n_si}[site]
    ham = np.zeros((4 * n_at, 4 * n_at))
    for i, r in enumerate(silicon):
        for k, bond in enumerate(BONDS):
            j = index[tuple((r + bond) % size)]
            u = bond / np.sqrt(3)
            block = np.zeros((4, 4))
            block[0, 0] = V_SS
            block[0, 1:] = V_SP * u
            block[1:, 0] = -V_SP * u
            block[1:, 1:] = (V_PPS - V_PPP) * np.outer(u, u) + V_PPP * np.eye(3)
            if defect in (i, j):
                block = block / lengths[k]**2
            ham[4*i:4*i+4, 4*j:4*j+4] = block
            ham[4*j:4*j+4, 4*i:4*i+4] = block.T
    onsite = np.zeros((n_at, 4))
    for rows, name in ((slice(0, n_si), "Si"), (slice(n_si, n_at), "C")):
        onsite[rows, 0] = LEVELS[name][0]
        onsite[rows, 1:] = LEVELS[name][1]
    if site is not None:
        onsite[defect, 0] = LEVELS["B"][0]
        if p_shift:
            onsite[defect, 1:] = LEVELS["B"][1]
        delta = (atoms - atoms[defect] + size // 2) % size - size // 2
        dist = np.linalg.norm(delta, axis=1) * LATTICE_A / 4
        cut = n * LATTICE_A / 2
        tail = COULOMB / EPS_R * (1 / np.sqrt(dist**2 + CORE_A**2)
                                  - 1 / np.sqrt(cut**2 + CORE_A**2))
        onsite += np.clip(tail, 0, None)[:, None]
    ham[np.diag_indices(4 * n_at)] += onsite.ravel()
    return eigvalsh(ham)


host = supercell_levels(3)
n_atoms = len(host) // 4
n_val = 2 * n_atoms
edge, gap = host[n_val - 1], host[n_val] - host[n_val - 1]
midgap = edge + gap / 2
half_diff = (LEVELS["Si"][1] - LEVELS["C"][1]) / 2
coupling = 4 / 3 * (V_PPS + 2 * V_PPP)
root = np.hypot(half_diff, coupling)
edge_formula = (LEVELS["Si"][1] + LEVELS["C"][1]) / 2 - root
carbon_weight = (1 + half_diff / root) / 2
assert abs(edge - edge_formula) < 1e-6 and gap > 1

spec_si = supercell_levels(3, "Si")
spec_c = supercell_levels(3, "C")
count_si, count_c = np.sum(spec_si < midgap), np.sum(spec_c < midgap)
valence_electrons = 4 * n_atoms - 1
holes_si = 2 * count_si - valence_electrons
holes_c = 2 * count_c - valence_electrons
assert holes_si == 1 and holes_c == 1


def height(spectrum):
    return spectrum[spectrum < midgap].max() - edge


h_si, h_c = height(spec_si), height(spec_c)
h_c_noshift = height(supercell_levels(3, "C", p_shift=False))
h_si_short = height(supercell_levels(3, "Si", lengths=(0.9,) * 4))
h_si_off = height(supercell_levels(3, "Si", lengths=(1.25, 0.9, 0.9, 0.9)))
h_c_long = height(supercell_levels(3, "C", lengths=(1.05,) * 4))
h_si_big = height(supercell_levels(4, "Si"))
h_c_big = height(supercell_levels(4, "C"))
assert h_c > 2 * h_si and h_c_big > 2 * h_si_big
assert h_c_noshift < 0.5 * h_c
assert h_c_long > max(h_si_short, h_si_off)

# ---------- occupation statistics ----------
E_SH, E_DP = 0.30, 0.60          # eV, rough shallow and deep boron levels
N_SH, N_DP, N_DON = 1e16, 2e15, 1e15
N_ONE = (N_SH + N_DP) / 2        # one-centre density with as many hole places


def nv_density(temp, mass=1.0):
    return 2 * (mass * ME * const.k * temp / (2*np.pi*HBAR**2))**1.5 * 1e-6


def one_centre(x, temp):
    """Probabilities of zero, one and two holes on a two-level centre."""
    kt = KB_EV * temp
    w = np.array([1.0, 4 * x * np.exp(E_DP / kt),
                  6 * x**2 * np.exp((E_SH + E_DP) / kt)])
    return w / w.sum()


for x_test in (1e-11, 1e-8, 1e-5, 1e-3):
    kt_test = KB_EV * 300
    sums = np.zeros(3)
    for held in range(3):
        for state in combinations(range(4), held):
            energy = -sum((E_DP, E_SH)[m] for m in range(len(state)))
            sums[held] += np.exp((held * kt_test * np.log(x_test) - energy)
                                 / kt_test)
    assert np.allclose(sums / sums.sum(), one_centre(x_test, 300), rtol=1e-9)


def neutral_part(x, level, temp):
    w = 4 * x * np.exp(level / (KB_EV * temp))
    return w / (1 + w)


def free_holes(model, temp, mass=1.0, split=0.0):
    nv = nv_density(temp, mass)

    def balance(log_p):
        p = 10**log_p
        x = p / nv
        if model == "two centres":
            full = 0.5 * (neutral_part(x, E_SH - split, temp)
                          + neutral_part(x, E_SH + split, temp))
            negative = (N_SH * (1 - full)
                        + N_DP * (1 - neutral_part(x, E_DP, temp)))
        else:
            prob = one_centre(x, temp)
            held = prob[1] + 2 * prob[2]
            top = 2 if model == "double acceptor" else 1
            negative = N_ONE * (top - held)
        return (negative - p - N_DON) / N_SH
    return 10**brentq(balance, -5, 19, xtol=1e-12)


T = 300.0
KT = KB_EV * T
NV = nv_density(T)
p_two = free_holes("two centres", T)
p_double = free_holes("double acceptor", T)
p_ampho = free_holes("amphoteric", T)
phi = NV / 4 * np.exp(-E_SH / KT)
b = N_DON + phi
p_closed = (-b + np.sqrt(b**2 + 4 * phi * (N_SH - N_DON))) / 2
assert abs(p_closed / p_two - 1) < 1e-3
assert p_ampho < 1e-3 * p_two

# ---------- hole emission in the depleted layer ----------
SIGMA = 1e-15                    # cm^2, rough capture cross-section
velocity = np.sqrt(3 * const.k * T / ME) * 100
rate_sh = SIGMA * velocity * NV * np.exp(-E_SH / KT)
rate_dp = SIGMA * velocity * NV * np.exp(-E_DP / KT)
t_split = 1 / np.sqrt(rate_sh * rate_dp)
generator = np.array([[0, rate_dp, 0], [0, -rate_dp, rate_sh],
                      [0, 0, -rate_sh]])
propagator = expm(generator * t_split)
held_number = np.array([0, 1, 2])


def emitted(start):
    left = held_number @ (propagator @ start)
    return held_number @ start - left, left


rng = np.random.default_rng(4)
for start in rng.dirichlet((1, 1, 1), 40):
    early, late = emitted(start)
    assert abs(early - start[2]) < 0.01
    assert abs(late - start[1] - start[2]) < 0.01
    assert early <= late + 0.01

s_double = N_ONE * np.array(emitted(one_centre(p_double / NV, T)))
s_ampho = N_ONE * np.array(emitted(one_centre(p_ampho / NV, T)))


def two_centre_charges(mass=1.0, split=0.0):
    p = free_holes("two centres", T, mass, split)
    x = p / nv_density(T, mass)
    full = 0.5 * (neutral_part(x, E_SH - split, T)
                  + neutral_part(x, E_SH + split, T))
    start = np.array([N_SH * full, N_DP * neutral_part(x, E_DP, T)])
    left = start * np.exp(-np.array([rate_sh, rate_dp]) * t_split)
    return p, (start - left).sum(), left.sum()


_, s_sh, s_dp = two_centre_charges()
p_mass, sh_mass, dp_mass = two_centre_charges(mass=2.0)
p_site, sh_site, dp_site = two_centre_charges(split=0.03)
assert min(s_sh / s_dp, sh_mass / dp_mass, sh_site / dp_site) > 1.5
assert s_double[0] <= s_double[1] * 1.01 and s_ampho[0] <= s_ampho[1] * 1.01

# ---------- site choice during growth ----------
T_GROW, H_FORM, D_SITE = 1900.0, 0.7, 0.2   # K, eV, eV: rough or model values
KT_G = KB_EV * T_GROW


def site_ratio_sum(mu_c, mu_si, places=20000, boron=40):
    """Mean C-site over mean Si-site boron from all ways to place the atoms."""
    n_c = np.arange(boron + 1)
    n_s = boron - n_c
    log_w = -(n_c * (D_SITE + mu_c) + n_s * mu_si) / KT_G
    for m in (n_c, n_s):
        log_w = log_w + (gammaln(places + 1) - gammaln(m + 1)
                         - gammaln(places - m + 1))
    w = np.exp(log_w - log_w.max())
    return (w @ n_c) / (w @ n_s)


ratio_crich = np.exp(-(D_SITE + H_FORM) / KT_G)
ratio_sirich = np.exp(-(D_SITE - H_FORM) / KT_G)
assert abs(site_ratio_sum(0, -H_FORM) / ratio_crich - 1) < 0.01
assert abs(site_ratio_sum(-H_FORM, 0) / ratio_sirich - 1) < 0.01

# ---------- size of neglected effects ----------
BIAS, F_BREAK = 10.0, 2.5        # V; MV/cm, rough breakdown field
eps = EPS_R * const.epsilon_0
net = (N_SH + N_DP - N_DON) * 1e6
field = np.sqrt(2 * Q * net * BIAS / eps)
width_um = np.sqrt(2 * eps * BIAS / (Q * net)) * 1e6
lowering = np.sqrt(Q * field / (np.pi * eps))
speedup = np.exp(lowering / KT)
tunnel = 4 * np.sqrt(2 * ME) * (E_SH * Q)**1.5 / (3 * Q * HBAR * field)
assert rate_sh / (rate_dp * speedup) > 100

# ---------- report ----------
for name in ("B", "C", "Si"):
    print(f"{name} atom s, p levels: {LEVELS[name][0]:.2f}, "
          f"{LEVELS[name][1]:.2f} eV")
print(f"p shift B-C, B-Si: {LEVELS['B'][1]-LEVELS['C'][1]:.2f}, "
      f"{LEVELS['B'][1]-LEVELS['Si'][1]:.2f} eV")
print(f"lattice constant, bond: {LATTICE_A:.2f}, {BOND_A:.3f} angstrom")
print(f"hopping unit hbar^2/(m d^2): {HOP:.3f} eV")
print(f"dielectric constant, core length: {EPS_R}, {CORE_A} angstrom")
print(f"half p difference D, coupling V: {half_diff:.2f}, {coupling:.2f} eV")
print(f"carbon weight of valence edge: {carbon_weight:.3f}")
print(f"model gap (too wide): {gap:.2f} eV")
print(f"atoms, valence orbitals: {n_atoms}, {n_val}")
print(f"levels below midgap, B on Si, C: {count_si}, {count_c}")
print(f"holes, B on Si, C: {holes_si}, {holes_c}")
print(f"highest state, B on Si (not bound), {n_atoms} atoms: {h_si:.3f} eV")
print(f"model level B on C, {n_atoms} atoms: {h_c:.3f} eV")
print(f"same two levels, 512 atoms: {h_si_big:.3f}, {h_c_big:.3f} eV")
print(f"B on C without p shift: {h_c_noshift:.3f} eV")
print(f"B on Si, bonds 10% shorter: {h_si_short:.3f} eV")
print(f"B on Si, couplings as if off centre: {h_si_off:.3f} eV")
print(f"B on C, bonds 5% longer: {h_c_long:.3f} eV")
print(f"input levels shallow, deep: {E_SH:.2f}, {E_DP:.2f} eV")
print(f"shallow, deep, donor density: {N_SH:.1e}, {N_DP:.1e}, "
      f"{N_DON:.1e} cm^-3")
print(f"one-centre density: {N_ONE:.1e} cm^-3")
print(f"T, kT, Nv: {T:.0f} K, {KT:.5f} eV, {NV:.3e} cm^-3")
print(f"phi: {phi:.3e} cm^-3")
print(f"p two centres, full: {p_two:.3e} cm^-3")
print(f"p two centres, closed form: {p_closed:.3e} cm^-3")
print(f"p double acceptor: {p_double:.3e} cm^-3")
print(f"p amphoteric centre: {p_ampho:.3e} cm^-3")
print(f"p two centres at 500 K: {free_holes('two centres', 500):.3e} cm^-3")
print(f"cross-section, velocity: {SIGMA:.0e} cm^2, {velocity:.2e} cm/s")
print(f"emission time shallow: {1e6/rate_sh:.3f} us")
print(f"emission time deep: {1e3/rate_dp:.1f} ms")
print(f"time dividing the two steps: {t_split*1e6:.0f} us")
for label, pair in (("two centres", (s_sh, s_dp)),
                    ("double acceptor", s_double), ("amphoteric", s_ampho)):
    print(f"early, late charge/q, {label}: {pair[0]:.2e}, {pair[1]:.2e} cm^-3")
    print(f"  early/late ratio: {pair[0]/pair[1]:.3g}")
print(f"growth T, |Hf|, dE: {T_GROW:.0f} K, {H_FORM} eV, {D_SITE} eV")
print(f"C-site/Si-site boron, C-rich: {ratio_crich:.2e}")
print(f"C-site/Si-site boron, Si-rich: {ratio_sirich:.1f}")
print(f"change between limits: {ratio_sirich/ratio_crich:.0f} times")
print(f"bias, depletion width: {BIAS:.0f} V, {width_um:.2f} um")
print(f"peak field: {field*1e-8:.3f} MV/cm")
print(f"peak field/rough breakdown field {F_BREAK} MV/cm: "
      f"{field*1e-8/F_BREAK:.3f}")
print(f"Poole-Frenkel lowering, speed-up: {lowering:.3f} eV, {speedup:.0f}")
print(f"rate ratio, with single-charge speed-up: {rate_sh/rate_dp:.2e}, "
      f"{rate_sh/rate_dp/speedup:.0f}")
print(f"tunnelling exponent, shallow level: {tunnel:.0f}")
print(f"hole mass 1 -> 2: p {p_mass:.2e} cm^-3, ratio {sh_mass/dp_mass:.2f}")
print(f"site split +-0.03 eV: p {p_site:.2e} cm^-3, "
      f"ratio {sh_site/dp_site:.2f}")
print("every check passed")
```

Output:

```
B atom s, p levels: -13.48, -8.67 eV
C atom s, p levels: -19.21, -11.94 eV
Si atom s, p levels: -14.72, -8.19 eV
p shift B-C, B-Si: 3.27, -0.48 eV
lattice constant, bond: 4.36, 1.888 angstrom
hopping unit hbar^2/(m d^2): 2.138 eV
dielectric constant, core length: 9.7, 1.0 angstrom
half p difference D, coupling V: 1.88, 2.74 eV
carbon weight of valence edge: 0.783
model gap (too wide): 6.52 eV
atoms, valence orbitals: 216, 432
levels below midgap, B on Si, C: 432, 432
holes, B on Si, C: 1, 1
highest state, B on Si (not bound), 216 atoms: 0.056 eV
model level B on C, 216 atoms: 0.158 eV
same two levels, 512 atoms: 0.047, 0.120 eV
B on C without p shift: 0.062 eV
B on Si, bonds 10% shorter: 0.050 eV
B on Si, couplings as if off centre: 0.117 eV
B on C, bonds 5% longer: 0.258 eV
input levels shallow, deep: 0.30, 0.60 eV
shallow, deep, donor density: 1.0e+16, 2.0e+15, 1.0e+15 cm^-3
one-centre density: 6.0e+15 cm^-3
T, kT, Nv: 300 K, 0.02585 eV, 2.509e+19 cm^-3
phi: 5.724e+13 cm^-3
p two centres, full: 3.628e+14 cm^-3
p two centres, closed form: 3.628e+14 cm^-3
p double acceptor: 4.703e+14 cm^-3
p amphoteric centre: 2.611e+09 cm^-3
p two centres at 500 K: 5.860e+15 cm^-3
cross-section, velocity: 1e-15 cm^2, 1.17e+07 cm/s
emission time shallow: 0.374 us
emission time deep: 41.0 ms
time dividing the two steps: 124 us
early, late charge/q, two centres: 8.64e+15, 1.99e+15 cm^-3
  early/late ratio: 4.33
early, late charge/q, double acceptor: 4.55e+15, 5.98e+15 cm^-3
  early/late ratio: 0.76
early, late charge/q, amphoteric: 1.52e+13, 4.98e+15 cm^-3
  early/late ratio: 0.00304
growth T, |Hf|, dE: 1900 K, 0.7 eV, 0.2 eV
C-site/Si-site boron, C-rich: 4.10e-03
C-site/Si-site boron, Si-rich: 21.2
change between limits: 5170 times
bias, depletion width: 10 V, 0.99 um
peak field: 0.203 MV/cm
peak field/rough breakdown field 2.5 MV/cm: 0.081
Poole-Frenkel lowering, speed-up: 0.110 eV, 70
rate ratio, with single-charge speed-up: 1.10e+05, 1575
tunnelling exponent, shallow level: 55
hole mass 1 -> 2: p 7.59e+14 cm^-3, ratio 4.14
site split +-0.03 eV: p 5.03e+14 cm^-3, ratio 4.26
every check passed
```
